One physical root: a conversation about the coherent potential approximation (CPA)

STUDENT: The CPA equation is nonlinear in the self-energy Σ. Why should it have one physical root rather than several?

LECTURER: Because the equation is a fixed-point problem for a contraction. First the premises. Each site has one orbital. Its energy is ε_i with probability c_i > 0, independently of the other sites; Σ_i c_i = 1, and at least two of the ε_i differ. The hopping W is translation invariant and the same for all species. Its density of states per site, ρ₀(e), is normalised to 1 and fills the interval [−w, w]. So pure species i has the band [ε_i − w, ε_i + w]. Let z = E + iη with η > 0, let ⟨…⟩ average over the species, and define

g(ζ) = ∫ρ₀(e) de/(ζ − e),  F = g(z − Σ),  t_i = (ε_i − Σ)/[1 − (ε_i − Σ)F].

The CPA demands ⟨t⟩ = 0. The map of the average t-matrix approximation (ATA) is Σ → Σ' = Σ + ⟨t⟩/(1 + ⟨t⟩F). I claim that one solution has Im Σ ≤ 0, that it is analytic in z, and that the map reaches it from any start with Im Σ ≤ 0.

STUDENT: That map has denominators. Can they vanish?

LECTURER: Put ω = Σ + 1/F and P(ω) = ⟨1/(ω − ε)⟩. Direct substitution gives 1/(ω − ε_i) = F + F²t_i, so P(ω) = F(1 + ⟨t⟩F). Hence

Σ' = Σ + 1/F − 1/P(ω) = ω − 1/P(ω).  (1)

For Im ζ > 0, Im g(ζ) = −Im ζ ∫ρ₀ de/|ζ − e|² < 0, so F ≠ 0. The same argument gives P(ω) ≠ 0 once Im ω > 0, which I show below. So the map is well defined, and its fixed points are the solutions of P(ω) = F, that is, of ⟨t⟩ = 0.

STUDENT: Being a fixed point does not make it unique.

LECTURER: For that we need a lemma. Take any probability distribution of a real, bounded variable y, with mean m and variance v. Write G(a) = ⟨1/(a − y)⟩ and K(a) = a − 1/G(a) for non-real a, and φ_a(y) = 1/[(a − y)G(a)] − 1. Then ⟨φ_a⟩ = 0. Since G(b) − G(a) = (a − b)⟨1/[(a − y)(b − y)]⟩, division by G(a)G(b) gives 1/G(a) − 1/G(b) = (a − b)(1 + ⟨φ_a φ_b⟩), so

K(a) − K(b) = −(a − b)⟨φ_a φ_b⟩.  (2)

Setting b = a* gives

Im K(a) = −Im a ⟨|φ_a|²⟩ ≤ 0 for Im a > 0.  (3)

For a and b in the upper half-plane, the Cauchy–Schwarz inequality applied to (2), with (3), gives

|K(a) − K(b)|² ≤ |a − b|² |Im K(a)| |Im K(b)|/(Im a Im b).  (4)

Finally, average (a − y)(1 + φ_a) = 1/G(a). This yields K(a) − m = ⟨(y − m)φ_a⟩. Therefore |K − m|² ≤ v⟨|φ_a|²⟩ = v|Im K|/Im a ≤ v|K − m|/Im a, and

|K(a) − m| ≤ v/Im a.  (5)

STUDENT: Which distribution do you put in?

LECTURER: Both. Let K₀ belong to ρ₀, with variance τ², and K₁ to the site energies, with mean ε̄ and variance s². With ζ = z − Σ we have ω = z − ζ + 1/g(ζ) = z − K₀(ζ), and (1) reads Σ' = K₁(ω). One step is therefore

ζ → ω = z − K₀(ζ) → ζ' = z − K₁(ω).  (6)

If Im Σ ≤ 0, then Im ζ ≥ η. By (3), Im ω ≥ η and Im ζ' ≥ η, so Im Σ' ≤ 0 and the denominators are safe.

STUDENT: I still see no contraction. In the ordinary distance |ζ₁ − ζ₂| a step could stretch.

LECTURER: So measure with δ(a, b) = |a − b|/√(Im a Im b). Take two points ζ₁, ζ₂ and write u_k = |Im K₀(ζ_k)|. Then Im ω_k = η + u_k, and (4) gives

δ(ω₁, ω₂)² ≤ δ(ζ₁, ζ₂)² · [u₁/(η + u₁)] · [u₂/(η + u₂)].

By (5), u_k ≤ τ²/η, so each bracket is at most τ²/(τ² + η²). The second half-step works the same way with s². Together,

δ(ζ₁', ζ₂') ≤ q δ(ζ₁, ζ₂),  q = [τ²/(τ² + η²)] · [s²/(s² + η²)] < 1.  (7)

Two fixed points would satisfy δ ≤ qδ, so δ = 0 and they coincide. That is uniqueness.

STUDENT: And existence? You have not shown that δ obeys a triangle inequality.

LECTURER: I don't need one. By (5), Im ζ_n ≤ η + s²/η for n ≥ 1. So |ζ_{n+1} − ζ_n| ≤ (η + s²/η) qⁿ δ(ζ₁, ζ₀), a geometric bound. The sequence converges in the ordinary sense, its limit has Im ζ ≥ η, and by continuity the limit is a fixed point.

For analyticity start from Σ₀ = ε̄. Every iterate is analytic in z, and on a compact part of the upper half-plane the bound is uniform. By Weierstrass's theorem the limit Σ(z) is analytic. With Im Σ ≤ 0 this makes −Σ a Herglotz function.

F(z) = g(z − Σ(z)) is then analytic with Im F < 0. Since |Σ − ε̄| ≤ s²/η, iyF(iy) → 1 as y → ∞. Nevanlinna's representation theorem now gives F(z) = ∫dν(E)/(z − E), with ν a probability measure: the CPA density of states.

STUDENT: But q → 1 as η → 0, and the spectrum sits on the real axis. Your contraction dies where I need it.

LECTURER: Inside the bands (7) gives no rate at η = 0. Outside them another argument takes over. Fix D > w and take z, real or complex, with |z − ε_i| ≥ D for every i. Use κ = 1/ζ with |κ| < 1/w, which includes ζ = ∞.

For A = 1/(ζ − e) with |e| ≤ w we have |ζA − 1| ≤ w|A|, or

(|ζ|² − w²)|A|² − 2Re(ζA) + 1 ≤ 0.

This is a disc in the A plane. A disc is convex, so the average g(ζ) lies in it too: |ζg − 1| ≤ w|g|. Hence g ≠ 0 and |K₀(ζ)| ≤ w. At κ = 0, K₀ tends to the mean of ρ₀, so K₀ is analytic in κ throughout |κ| < 1/w.

Next let B_i = 1/(ω − ε_i), with ω = z − K₀. Then |1 + K₀B_i| = |z − ε_i||B_i| ≥ D|B_i|, or

(D² − |K₀|²)|B_i|² − 2Re(K₀B_i) − 1 ≤ 0.

This is again a disc, because |K₀| ≤ w < D. So the average P obeys |1 + K₀P| ≥ D|P|. Since ζ' = K₀ + 1/P, we get κ' = P/(1 + K₀P) and |κ'| ≤ 1/D. The denominator cannot vanish: that would force P = 0, and then it equals 1.

STUDENT: So the large disc maps into a smaller one. What does that buy?

LECTURER: On a circle |κ| = r with 1/D < r < 1/w, |κ'| < |κ|. By Rouché's theorem κ − κ' has one zero inside, and it is simple. The implicit function theorem makes this zero analytic in z. For η > 0 it is the CPA solution: start the iteration at ζ₀ = iL with L ≥ D and L ≥ η, and every iterate keeps |ζ_n| ≥ D, so the limit does too. Complex conjugation of z conjugates the zero, so at real z it is real, and so is F = κ∫ρ₀ de/(1 − κe). F thus continues through the real axis with Im F = 0, and by Stieltjes inversion ν has no mass there. The CPA spectrum lies inside the union of the pure bands [ε_i − w, ε_i + w].

STUDENT: If the union falls apart into separate pieces, hopping still mixes the species. Why should each piece keep the weight of its own species?

LECTURER: Compute the weight. Let C be a counterclockwise contour in the region |z − ε_i| > w for all i, missing the isolated zeros of F. Along it define

N(z) = ∫ρ₀(e) ln[(ζ − e)F] de + ⟨ln(ω − ε)⟩.

Because g(ζ) = P(ω) = F and ζ + ω = z + 1/F,

dN/dz = F d(ζ + ω)/dz + F'/F = F(1 − F'/F²) + F'/F = F,

where F' = dF/dz. So ∮F dz is the change of N around C. The factor (ζ − e)F = (1 − κe)·ζg(ζ) is analytic and non-zero in the disc |κ| < 1/w, so its logarithm returns to its starting value. In ω − ε_i = (z − ε_i) − K₀ the second term is smaller than the first, so the phase turns by 2π if C encloses ε_i and by 0 if not. Hence

∮F dz = 2πi · (sum of c_i over enclosed levels).

The representation by ν says that the same integral is 2πi times the enclosed spectral weight. Mixing reshapes the piece but leaves its weight at c_i.

STUDENT: Show me numbers.

LECTURER: Take a model contact metal, a random Ni–Co–Ti film with fractions 0.5, 0.3 and 0.2. The site energies are assumed to be −1.5, 0.3 and 2.0 eV, in that order. The hopping band is assumed semi-elliptic with half-width w = 0.5 eV: ρ₀(e) = 2√(w² − e²)/(πw²). Then τ² = w²/4 and g(ζ) = 2[ζ − √(ζ − w)√(ζ + w)]/w², with principal roots.

Neighbouring levels are more than 2w apart, so the model's spectrum splits into three pieces:

Ni: inside [−2.00, −1.00] eV, weight 0.5
Co: inside [−0.200, 0.800] eV, weight 0.3
Ti: inside [1.50, 2.50] eV, weight 0.2

Now choose E = 0.4 eV and η = 0.5 eV. The site-energy variance is s² = 1.88 eV², and (7) guarantees a factor q = 0.177 per step. Six ATA steps from Σ₀ = ε̄ give Re Σ = −0.0824 eV and Im Σ = −0.842 eV.

STUDENT: And from a silly start?

LECTURER: Start at Σ₀ = −i · 3 eV. After six steps the two values of Σ differ by 6 × 10⁻¹⁰ eV in modulus. Both sequences approach the same root, the one with Im Σ ≤ 0.